# Pseudo-arclength continuation of thermally unstable thin-film transistor characteristics

## Definitions and conventions

The channel of a thin-film transistor runs from the source, $x=0$, to the drain, $x=L$, and has width $W$. The channel potential $\phi(x)$ is zero at the source. The gate overdrive is $V_o$, the gate capacitance per area is $C$, and $I>0$ is the current entering the drain. A supply voltage $V$ feeds the drain through a temperature-independent resistor $R_s$. We write $V_c=\phi(L)$ for the channel voltage, so that

$$V=V_c+IR_s .$$

The mobility is thermally activated:

$$\mu(T)=\mu_0\exp\left[-\Theta\left(\frac1T-\frac1{T_0}\right)\right],\qquad \Theta=\frac{E_a}{k_B},\qquad \frac{d\ln\mu}{dT}=\frac{\Theta}{T^2}.$$

The model uses drift in the gradual-channel approximation, with $\phi<V_o$. Heat leaves locally at the rate $g(T-T_0)$ per area, where $g=1/(R_{th}WL)$, and spreads along the film through a sheet heat conductance $K$. No heat crosses the channel ends. The state is uniform across the width until filaments are considered. The steady equations are

$$I=WC\mu(T)(V_o-\phi)\phi'=\text{const},\qquad KT''-g(T-T_0)+\frac IW\phi'=0,$$

with $\phi(0)=0$ and $T'(0)=T'(L)=0$.

## Why the curve turns

Suppose first that $T$ is uniform. Integrating the current equation over $x$ gives

$$I=G(T)f(V_c),\qquad G=\frac WL C\mu,\qquad f=V_oV_c-\tfrac12V_c^2 .$$

The temperature rise is $R_{th}IV_c$, hence

$$V_c^2\left(V_o-\tfrac12V_c\right)=\frac{T-T_0}{R_{th}G(T)}. \tag{1}$$

The left side has derivative $2V_oV_c-\tfrac32V_c^2$, which is positive for $0<V_c<V_o$. Thus $V_c$ turns where the right side does. Setting its logarithmic derivative to zero gives

$$\frac1{T-T_0}-\frac{\Theta}{T^2}=0\quad\Rightarrow\quad T^2-\Theta T+\Theta T_0=0,$$

$$T_*=\frac\Theta2\left(1-\sqrt{1-\frac{4T_0}{\Theta}}\right). \tag{2}$$

Two distinct real roots require $E_a>4k_BT_0$, which is 0.103 eV at 300 K. The larger root lies above $\Theta/2$, here above 1100 K, where the model has no physical use.

The resistor changes the turning condition to $dV/dI=0$, or $dV_c/dI=-R_s$. To find this slope, define the thermal loop gain $\gamma=\Theta(T-T_0)/T^2$ and $\eta=V_cf'/f=(V_o-V_c)/(V_o-V_c/2)$. Differentiating $T-T_0=R_{th}IV_c$ gives

$$dT=(T-T_0)(d\ln I+d\ln V_c).$$

Inserting this into $d\ln I=(\Theta/T^2)dT+\eta\,d\ln V_c$ yields $(1-\gamma)d\ln I=(\gamma+\eta)d\ln V_c$, and therefore

$$\frac{dV_c}{dI}=\frac{V_c}{I}\,\frac{1-\gamma}{\gamma+\eta}. \tag{3}$$

The slope is negative once $\gamma>1$. The supply voltage turns back only when the slope reaches $-R_s$. It turns forward again if the magnitude of the slope later falls below $R_s$. A resistor larger than the greatest magnitude of the negative slope removes both turns.

In this lumped model the state is unique at fixed $I$. The heat balance makes $V_c$ increase with $T$, whereas $f(V_c)=I/G(T)$ makes it decrease, so the two relations cross once. Current control therefore also traces this S-shaped curve. Arclength continuation does not need to know in advance which terminal variable is single-valued.

## Discretization and Jacobian

Use $N$ equal cells of length $h=L/N$ and nodes $i=0,\ldots,N$. For the edge $e$ between $i$ and $i+1$, let $\Delta\phi=\phi_{i+1}-\phi_i$, let $\bar\phi$ be the mean potential, and let $T_e$ be the mean temperature. Then

$$I_e=a_e(V_o-\bar\phi)\Delta\phi,\qquad a_e=\frac{WC\mu(T_e)}h,\qquad p_e=I_e\Delta\phi .$$

The product $(V_o-\bar\phi)\Delta\phi$ equals the difference of $V_o\phi-\phi^2/2$ between the two nodes. The potential dependence is thus integrated without error when $T$ is uniform.

The residuals are

$$I_{i-1/2}-I_{i+1/2}=0\quad(1\le i<N),\qquad \phi_N+R_sI_{N-1/2}-V=0,$$

$$\tfrac12(p_{i-1/2}+p_{i+1/2})+\frac{WK}{h}(T_{i-1}-2T_i+T_{i+1})-gWhm_i(T_i-T_0)=0 .$$

At an end node the missing edge is omitted from both the heating and the conduction term, and $m_i=1/2$; elsewhere $m_i=1$. Summed over the nodes, conduction cancels and the heating is $I\sum\Delta\phi=IV_c$, so energy is conserved on any mesh.

The edge derivatives follow from $V_o-\bar\phi\mp\Delta\phi/2=V_o-\phi_{i+1}$ or $V_o-\phi_i$:

$$\frac{\partial I_e}{\partial\phi_{i+1}}=a_e(V_o-\phi_{i+1}),\quad \frac{\partial I_e}{\partial\phi_i}=-a_e(V_o-\phi_i),\quad \frac{\partial I_e}{\partial T_i}=\frac{\partial I_e}{\partial T_{i+1}}=\frac{I_e\Theta}{2T_e^2}.$$

For the power, $\partial p_e=\Delta\phi\,\partial I_e+I_e\,\partial(\Delta\phi)$. These terms assemble into the Jacobian.

## Why voltage stepping stops

Collect the unknowns in $y=(\phi_1,\ldots,\phi_N,T_0,\ldots,T_N)$, where these $T_i$ are nodal temperatures, and write $F(y,\lambda)=0$ with $\lambda=V/V_s$ for a fixed voltage scale $V_s$. At a simple turning point $(y_*,\lambda_*)$ there are right and left null vectors, $F_yn=0$ and $\psi^TF_y=0$, with $\psi^TF_\lambda\ne0$ and $q=\psi^TF_{yy}nn\ne0$.

For a displacement $an$ and a voltage change $\delta$, projection of $F=0$ on $\psi$ gives, to leading order,

$$\psi^TF_\lambda\,\delta+\tfrac12qa^2=0 . \tag{4}$$

Two real solutions exist on one side of the turn and none nearby on the other. A voltage step across it asks Newton iteration for a state that is absent or remote.

At $\lambda_*$ itself, take an error $e=an$. Then $F\simeq\tfrac12a^2F_{yy}nn$, while the Jacobian applied to $e$ is

$$(F_y+aF_{yy}n)\,an=a^2F_{yy}nn=2F .$$

The Newton correction is consequently $-e/2$: the error halves instead of converging quadratically.

The middle branch is not inaccessible to fixed-voltage Newton iteration. Away from the turns its Jacobian is regular, and a sufficiently close guess converges. Voltage stepping lacks a way to provide that guess.

## Arclength system

Use the scaled vector

$$u=\left(\frac{\phi_i}{V_s\sqrt N},\frac{T_i}{T_s\sqrt{N+1}},\frac V{V_s}\right).$$

The square roots turn sums of squares into mesh averages, so step lengths have comparable meaning on different meshes. Below, $F_y$ denotes the derivative with respect to the scaled state. From a known point $u_0$ with unit tangent $t=(t_y,t_\lambda)$, solve

$$F(u)=0,\qquad t^T(u-u_0)=\Delta s .$$

The Newton matrix is

$$M=\begin{pmatrix}F_y&F_\lambda\\t_y^T&t_\lambda\end{pmatrix}.$$

To see that it is regular at the turn, suppose $M(a,b)^T=0$, with $a$ now a vector. The first row reads $F_ya+F_\lambda b=0$. Multiplication by $\psi^T$ leaves $\psi^TF_\lambda b=0$, so $b=0$ and $a=\alpha n$. The tangent there is $(n,0)/|n|$, and the last row gives $\alpha|n|=0$. Hence $a=0$.

At an ordinary point, the first row makes $(a,b)$ parallel to the tangent, and the last row again forces zero. If the last row holds the previous tangent, regularity requires that it not be perpendicular to the new one.

The new tangent follows from $Mt'=(0,\ldots,0,1)^T$, with the old tangent in the last row, and normalization. That row states $t_{old}^Tt'=1$, so the direction of travel is preserved.

```
u = state at V = 0, T = T0
t = tangent computed with (0,...,0,1) as last row
ds = 0.05
repeat until the required range is covered:
    w = u + ds*t
    iterate, at most 12 times:
        solve M(w,t)*d = -[F(w); t.(w-u)-ds]
        w = w + d
        leave the iteration when |d| < 1e-8
    if not converged or temperatures unphysical:
        ds = ds/2; retry
    solve M(w,t)*tn = (0,...,0,1); normalize tn
    if tn.t < 0.9:
        ds = ds/2; retry
    if tn_lambda*t_lambda < 0:
        find s in (0,ds) where the corrected point
        has zero tangent voltage component
        store this turning point
    u = w; t = tn
    enlarge ds after quick convergence, up to 0.12;
    otherwise reduce it
```

Each function value in the turning-point search is a full correction followed by a tangent solve. The search is bracketed and needs no second derivatives.

## Cost

There are $2N+1$ unknowns plus the voltage. A dense factorization costs $O(N^3)$ operations. If the potential and temperature of each node are stored together, $F_y$ has fixed bandwidth and a bordered sparse factorization can cost $O(N)$. It should factor $M$ as a whole, with pivoting. Elimination through $F_y^{-1}$ brings back the singular matrix at the turn: its intermediate vectors grow and must cancel.

With $N=40$, $V_s=10$ V and $T_s=100$ K, the trace took 31 accepted steps with a mean of 3.03 Newton iterations and a maximum of 4. This is about 94 correction solves, plus one tangent solve per step; the turning-point searches and any rejected steps are extra.

## Thermal stability

Let the potentials adjust at once to the temperatures. Eliminating $\delta\phi=-F_{\phi\phi}^{-1}F_{\phi T}\delta T$ gives the thermal matrix

$$B=F_{TT}-F_{T\phi}F_{\phi\phi}^{-1}F_{\phi T}.$$

With the heat residuals in watts, division of row $i$ by $gWhm_i$ gives growth rates in units of the cooling rate $g/c$, where $c$ is the heat capacity per area. The inverse exists for $\phi<V_o$: at fixed temperatures the edges form a chain of positive conductances in the variable $V_o\phi-\phi^2/2$, which increases with $\phi$.

Determinants connect stability with the traced curve. Cramer's rule applied to $Mt=(0,\ldots,0,1)^T$ gives

$$t_\lambda=\frac{\det F_y}{\det M},\qquad \det F_y=\det F_{\phi\phi}\det B .$$

Along a regular curve $\det M$ does not vanish. Thus $t_\lambda$ and $\det B$ change sign together, and at a simple turn one real growth rate $r$ passes through zero. Since $r$ is linear in the displacement $a$, and (4) gives $|a|\propto|V-V_*|^{1/2}$, the slowest rate vanishes as the square root of the voltage distance. The sign of $t_\lambda$ alone cannot exclude an unstable complex pair of rates, so the eigenvalues should be computed as well.

## Worked example

The device has $W=20$ µm, $L=5$ µm, 100 nm of SiO$_2$, $C=34.53$ nF/cm$^2$, $V_o=20$ V, $\mu_0=0.50$ cm$^2$/Vs at 300 K, $E_a=0.20$ eV, $R_{th}=2\times10^5$ K/W, $K=3$ µW/K and $R_s=18$ kΩ.

Without the resistor and with uniform temperature, $\Theta\simeq2321$ K. Equation (2) gives $T_*=354$ K, and (1) then gives 8.771 V. A trace with strong lateral heat conduction gives the same values.

With the resistor and finite $K$, the turning points are:

| | first | second |
|---|---:|---:|
| $V$ (V) | 9.381 | 8.979 |
| $I$ (µA) | 38.19 | 113.35 |
| $V_c$ (V) | 8.694 | 6.938 |
| $T$ (K) | 366–367 | 456–458 |

At the first turn the resistor drops $38.19\,\mu\mathrm A\times18\,\mathrm{k\Omega}=0.687$ V, and $8.694+0.687=9.381$ V. The power $38.19\,\mu\mathrm A\times8.694\,\mathrm V=332$ µW heats the channel by 66.4 K on average. Equation (3) then has $\gamma=2321\times66.4/366.4^2=1.148$ and $\eta=11.306/15.653=0.722$, so

$$\frac{dV_c}{dI}=227.7\,\mathrm{k\Omega}\times\frac{-0.148}{1.870}\simeq-18\,\mathrm{k\Omega},$$

as required. The temperature is nearly uniform because the healing length $\sqrt{K/g}=7.75$ µm exceeds $L$.

An independent collocation solution of the continuum equations at prescribed current has voltage extrema at 9.3813 and 8.9785 V, equal to the traced values to the digits shown. The error of the first turning voltage relative to that solution falls from $6.11\times10^{-6}$ V for $N=10$ to $1.54\times10^{-6}$ V for $N=20$. The ratio of 3.96 is close to the factor 4 of a second-order scheme.

Midway between the turning voltages, at 9.180 V, there are three states:

| state | $I$ (µA) | highest $T$ (K) | growth rate ($g/c$) |
|---|---:|---:|---:|
| cold | 25.86 | 345.5 | −0.199 |
| middle | 65.36 | 405.5 | +0.139 |
| hot | 170.35 | 509.5 | −0.339 |

In transient calculations at this fixed supply voltage, cooling the middle state by 3 K leads to the cold state, and heating it by 3 K leads to the hot one.

Upward stepping by 0.1 V reaches 9.3 V on the cold branch, and Newton iteration fails at the next step. Downward stepping on the hot branch reaches 9.0 V; the next step converges to a cold state at 337 K. Neither sweep follows the middle branch. At the first turning voltage the error ratio of fixed-voltage Newton iteration is 0.500. The smallest singular value is $5.3\times10^{-13}$ for the scaled $F_y$ and 0.99 for $M$. At 0.4 and 0.1 mV below the turn the slowest rates have ratio 2.005, against $\sqrt4=2$.

## Failure modes

**Filaments.** A one-dimensional Jacobian cannot detect temperature variations across the width. Let $z$ be the width coordinate and perturb the temperature by $\theta\cos kz$, with insulating sides and equipotential electrodes. The longest such mode has $k=\pi/W$. If the unperturbed $T$ is uniform along $x$, the thermal change of current density is also constant along $x$, so current continuity is met with $\delta\phi=0$. Averaged along $x$, the Joule heating per area is $g(T-T_0)$, and the amplitude of its change is $g(T-T_0)(\Theta/T^2)\theta=g\gamma\theta$. The heat equation averaged along $x$ then gives

$$\frac cg\frac{\dot\theta}{\theta}=\gamma-1-\frac{Kk^2}{g}. \tag{5}$$

The series resistor does not enter, because this mode carries no net current. In a very wide device the uniform state is therefore unstable as soon as $\gamma>1$, here above 354 K and before the first turn of $V$. Since $\gamma$ has its maximum $\Theta/4T_0=1.93$ at $T=2T_0$, growth at some temperature requires

$$W>\frac{\pi\sqrt{K/g}}{\sqrt{\Theta/4T_0-1}}\simeq25\ \text{µm}$$

with $g$ and $K$ held fixed. The full linearization along the traced curve gives 25.2 µm. At the chosen width of 20 µm the largest filament rate is $-0.55\,g/c$, so the uniform branch is consistent within this local heat-loss model. Wider devices need a two-dimensional calculation.

**Capacitance.** The growth rates assume fast electrical adjustment. With an assumed 1 pF and 2 J/m$^2$K, the delay of resistor and capacitor is 18 ns and the cooling time 40 µs; the charging time of the channel itself, of order $L^2/(\mu_0V_o)=25$ ns, is also far below the cooling time. A capacitor large enough to hold $V_c$ fixed during a cooling time cancels the stabilizing action of the resistor; the lumped growth rate is then $\gamma-1$, positive beyond 354 K. This range includes the hot branch: in the lumped model the hot state at 9.180 V loses its stability when the capacitance exceeds about 3.6 nF.

**Branch points and long steps.** If $\psi^TF_\lambda=0$, the proof of regularity fails, and a branch-switching method may be needed. Too long a step may land on another part of the curve. The angle condition reduces this risk but does not exclude it. Solution curves not connected to the starting state are not found.

## Relation to real devices

The parameters represent a trap-rich amorphous In-Ga-Zn-O transistor on a polymer substrate; they are rough. Well-annealed films have mobilities of roughly 10 cm$^2$/Vs and, at high gate bias, activation energies of some tens of meV. That is below the 0.103 eV needed here, so this mechanism then gives no turn. An activation energy of 0.20 eV at 20 V overdrive is far from that case. One exposed assumption is a constant $E_a$, since trap filling changes it with gate bias and along the channel. Lowering it to 0.19 eV, with the 300 K mobility held fixed, moves the first turn to 9.73 V. A 10 % smaller thermal resistance moves it to 9.96 V, and an overdrive rising by 10 mV/K moves it to 9.20 V. These shifts of 0.2 to 0.6 V far exceed the numerical error and are comparable with the 0.40 V separation of the turns.

A still more serious assumption is that activation continues without limit. In a real film the mobility levels off as it approaches the band mobility $\mu_b$, which weakens the thermal feedback. Suppose that $1/\mu$ is the sum of $1/\mu_b$ and an activated term with the same $E_a$, and keep the 300 K mobility at 0.50 cm$^2$/Vs. In the uniform-temperature model with the 18 kΩ resistor, $\mu_b=30$ cm$^2$/Vs reduces the separation of the turns to about 0.09 V, and $\mu_b=15$ cm$^2$/Vs removes both turns. The worked example therefore illustrates the method; it does not predict that such a transistor has an S-shaped curve.

The insulated channel ends are a further strong assumption, because the healing length exceeds $L$. If the film and contacts continued far beyond both ends with the same $K$ and $g$, each end would remove heat at the rate $W\sqrt{Kg}\,(T-T_0)$. For a uniform channel temperature, the two together remove $2\sqrt{K/g}/L=3.1$ times the heat lost from the channel area. With $g$ unchanged, $V_c$ then reaches $V_o$ before any turn, and the present drift model ends there. The example thus requires a channel whose ends are thermally well isolated.

Other omissions differ in weight. Diffusion relative to drift is $(k_BT/q)/(V_o-\phi)$ for nondegenerate carriers, with $q$ here the elementary charge; this is 0.28 % at the drain at the first turn. The oxide field is 2 MV/cm, and a tunnelling estimate with a 3 eV barrier gives a negligible gate current. The induced density at the source, taken over 5 nm, is 1.73 times the band density of states at 300 K for an assumed effective mass of 0.34 electron masses. The carriers would be degenerate if all of this charge were in the band; in a trap-rich film much of it is trapped, and the effective mobility accounts for the mobile share. At the first turning voltage the hot state lies near 530 K, with a mobility of 14.5 cm$^2$/Vs. It is a solution of the model, and a real film or substrate may change irreversibly before reaching it. The numerical output below gives the remaining digits.

## Values computed for the example and the checks

```
width, length: 20, 5 um; oxide 100 nm
gate capacitance: 34.53 nF/cm2; overdrive 20 V
mobility at 300 K: 0.50 cm2/Vs; activation 0.20 eV
thermal resistance: 2.0e+05 K/W; heat loss g 5.0e+04 W/m2K
sheet heat conductance: 3.0 uW/K; healing length 7.75 um
series resistor: 18 kohm; cells 40
scales in arclength: 10 V, 100 K
continuation: 31 steps, mean 3.03, max 4 Newton iterations
first turning point: V 9.3813 V, I 38.19 uA, channel 8.694 V, T 365.8-367.0 K
second turning point: V 8.9785 V, I 113.35 uA, channel 6.938 V, T 456.3-458.4 K
turning voltages from continuum: 9.3813, 8.9785 V
channel dV/dI there: -18.00, -18.00 kohm
mesh error N=10, 20: 6.11e-06, 1.54e-06 V; ratio 3.96
cold state: V 9.1799 V, I 25.86 uA, channel 8.714 V, T 344.7-345.5 K
  growth rate / cooling rate: -0.1993
middle state: V 9.1799 V, I 65.36 uA, channel 8.003 V, T 403.8-405.5 K
  growth rate / cooling rate: 0.1395
hot state: V 9.1799 V, I 170.35 uA, channel 6.114 V, T 507.2-509.5 K
  growth rate / cooling rate: -0.3390
largest V difference, three states vs continuum: 4.0e-07 V
middle state -3 K ends at 345.5 K, +3 K at 509.5 K
lumped turning point, formula: 353.99 K, 8.7707 V
lumped turning point, traced: 353.99 K, 8.7707 V
least activation energy for lumped turning: 0.1034 eV
smallest singular value, plain: 5.3e-13; bordered: 9.9e-01
Newton error ratio at turning voltage: 0.500
rate ratio for voltage gaps 0.4 and 0.1 mV: 2.005
upward 0.1 V steps: last cold 9.3 V, then Newton fails
downward 0.1 V steps: last hot 9.0 V, then jump to 337 K
hot state at first turning voltage: V 9.3813 V, I 197.65 uA, channel 5.824 V, T 529.0-531.5 K
mobility at its hottest point: 14.5 cm2/Vs
largest filament growth rate / cooling rate: -0.549
width above which filaments grow: 25.2 um
turning V, overdrive +10 mV/K: 9.196 / 8.743 V
turning V, activation 0.19 eV: 9.725 / 9.365 V
turning V, thermal resistance -10 %: 9.964 / 9.497 V
diffusion, kT/q over drain-end overdrive: 0.28 %
drain-end channel field: 0.0235 MV/cm
oxide field: 2.0 MV/cm; log10(tunnel/drain current): -45
carrier density (5 nm layer) / band density of states: 1.73
electrical delay (1 pF): 18 ns; cooling time (2 J/m2K): 40 us
```
